# Out-of-plane sheet polarizability from a supercell: why the inverse dielectric constant enters

A gate field crosses a semiconducting monolayer at right angles to its plane. The layer polarizes, and the potential on its far side is shifted. To predict the shift one needs a property of the single layer: how much dipole it acquires per area in a given field. A periodic calculation does not treat a single layer, however. It treats a stack of copies separated by vacuum, with height $L$ per cell, and returns a dielectric constant $\varepsilon$ of sheet and vacuum together. How is the sheet's own response to be recovered from $\varepsilon$ and $L$?

## The belief and its appeal

I use Gaussian-type atomic units, in which $D=E+4\pi P$. All fields below are components along the sheet normal $z$, unless the in-plane direction is named. The belief is that the sheet polarizability is

$$\alpha=\frac{L}{4\pi}(\varepsilon-1).\qquad\text{(the claim)}$$

The argument for it is short. A medium of dielectric constant $\varepsilon$ has polarization $P=(\varepsilon-1)E/4\pi$. Polarization is dipole per volume, so multiplying by the cell height gives dipole per area. Dividing by the field gives the polarizability, and the diluting effect of the vacuum has been removed.

Two further facts speak for the claim. The same formula is correct for a field in the plane of the sheet, as shown below. It is also correct for a normal field in the limit $L\to\infty$.

The first two steps of the argument are sound. If $\langle E\rangle$ is the field averaged over the cell and $p$ is the dipole per area, then

$$p=\frac{L}{4\pi}(\varepsilon-1)\langle E\rangle .$$

The fault lies in the last step. The average $\langle E\rangle$ includes the field that the polarized sheet itself produces, spread over a cell height that we chose. Dividing by it gives a number that depends on this choice. A property of the sheet must refer to the field that reaches it from outside.

## The field that reaches the sheet

Take a neutral sheet without permanent normal dipole, in a static field weak enough for linear response. Neighbouring copies do not overlap. Average all quantities over the plane, so that they depend on $z$ alone, and let $\rho(z)$ be the induced charge density. Define the polarization by

$$P(z)=-\int_{-\infty}^{z}\rho(z')\,dz',\qquad\text{so that}\qquad \frac{dP}{dz}=-\rho ,$$

where the integral starts in the vacuum below the sheet and covers this sheet's charge. Since the sheet is neutral, $P$ vanishes again above it. Integration by parts gives the dipole per area,

$$p=\int z\rho\,dz=-\int z\frac{dP}{dz}\,dz=\int P\,dz ,$$

because the boundary term $-zP$ vanishes on both sides.

Poisson's equation is $dE/dz=4\pi\rho=-4\pi\,dP/dz$. Hence

$$\frac{d}{dz}(E+4\pi P)=0 .$$

The normal displacement $D=E+4\pi P$ has one value throughout the cell. In the vacuum $P=0$, so the vacuum field is $D$. This is the field that reaches the sheet, and the polarizability is defined by

$$p=\alpha D .$$

The same $\alpha$ must hold in the stack and for an isolated sheet. After averaging over the plane, a neutral polarized layer produces no field outside itself, since $P$, and with it $E-D$, vanishes there. A sheet therefore feels $D$ and its own induced charge, and its neighbours add nothing.

Parts of the potential that vary along the plane need a separate argument. In vacuum, a component with in-plane wavevector $G$ obeys $d^2\phi_G/dz^2=G^2\phi_G$, and the solution that decays away from its source is $e^{-G|z|}$. Neighbouring sheets are coupled by such components, but the coupling falls with the gap as $e^{-G\,\mathrm{gap}}$, times a prefactor that depends on the structure of the sheet. For a hexagonal lattice constant of 0.32 nm the smallest $G$ is $4\pi/(\sqrt3\times0.32\ \mathrm{nm})$. For a gap of 0.9 nm the exponential is then $1.4\times10^{-9}$.

## The correct relation

The cell average of $E=D-4\pi P$ is

$$\langle E\rangle=\frac1L\int_{\rm cell}(D-4\pi P)\,dz=D-\frac{4\pi p}{L}
=D\left(1-\frac{4\pi\alpha}{L}\right).$$

The minus sign says that the induced dipole opposes the applied potential drop. The supercell constant is defined by $D=\varepsilon\langle E\rangle$, so dividing by $D$ gives

$$\frac1\varepsilon=1-\frac{4\pi\alpha}{L},\qquad
\boxed{\,4\pi\alpha=L\left(1-\frac1\varepsilon\right)\,}$$

The quantity $\ell=4\pi\alpha$ is a length, and it is convenient to quote the response in this form. In SI units the dipole per area is $\epsilon_0\ell$ times the vacuum field. The potential step across the sheet is $4\pi p=\ell D$, so $\ell$ is the thickness of vacuum whose potential drop the sheet cancels. A vacuum region of total height $t$ that contains the sheet has the drop $D(t-\ell)$.

The derivation also shows which quantity adds. If a cell holds several different sheets that do not overlap, each contributes its own step at the same $D$, and

$$L\left(1-\frac1\varepsilon\right)=\sum_i 4\pi\alpha_i .$$

Sheets crossed by a normal field act like capacitors in series: the displacement is common and the potential drops add. The inverse dielectric constant is the drop per unit displacement and per unit cell height, so it is the inverse that is linear in the polarizabilities.

## How wrong the claim is

Put $x=\ell/L$. Then $\varepsilon=1/(1-x)$, and

$$\varepsilon-1=\frac{1-(1-x)}{1-x}=\frac{x}{1-x},\qquad
L(\varepsilon-1)=\frac{\ell}{1-\ell/L}=\varepsilon\,\ell .$$

The claimed value is too large by the factor $\varepsilon$, so its error relative to the true $\ell$ is $\varepsilon-1$. For $L\gg\ell$,

$$L(\varepsilon-1)=\ell+\frac{\ell^2}{L}+\dots,$$

which explains why the claim is right in the limit and approaches it slowly. To bring the relative error down to $\eta$ we need $x/(1-x)=\eta$. This gives $x=\eta/(1+\eta)$ and

$$L=\ell\,\frac{1+\eta}{\eta}.$$

An error of 1% requires $L=101\,\ell$.

## A sheet computed in two ways

For a number, take a model sheet that is uniform along the plane, with its electrons held across it by a smooth well, $-V_0\exp[-(z/w)^4]$, with $w=0.25$ nm and $V_0=18$ eV. Three subbands are filled, each with a fixed 70 electrons per nm². A normal field that is uniform along the plane does not change the motion in the plane, so the energy of that motion is left out and each subband has a single energy. The equal filling is imposed to mimic the full bands of an insulator. It is not the ground state of electrons moving freely along the plane, for which 70 electrons per nm² would span $\pi\hbar^2n/m=16.8$ eV, more than the subband spacings. The ionization energy quoted later is the binding of the normal motion in the top subband. The well is the given effective potential of the ground state. When a field is applied, the electrons respond to it and to the electrostatic potential of their own induced charge. Changes of exchange and correlation are left out at this stage.

First the sheet is isolated. In a vacuum field of 1 MV/cm its self-consistent dipole gives

$$\ell=0.6225\ \mathrm{nm}=11.76\ \mathrm{bohr},\qquad \alpha=0.0495\ \mathrm{nm}.$$

The potential step is $0.6225\ \mathrm{nm}\times1\ \mathrm{MV/cm}=62.25$ mV.

Next the same sheet is repeated periodically. The supercell constant now comes from Bloch states and the full dielectric matrix at small wavevector, without use of the isolated result:

| $L$ (nm) | $\varepsilon$ | $L(1-1/\varepsilon)$ (nm) | $L(\varepsilon-1)$ (nm) |
|---|---|---|---|
| 1.5 | 1.7094 | 0.6225 | 1.0641 |
| 2.0 | 1.4519 | 0.6225 | 0.9038 |
| 3.0 | 1.2618 | 0.6225 | 0.7855 |

The row for 2 nm can be followed by hand. At 1 MV/cm, 2 nm of vacuum would carry 200 mV. The sheet takes away 62.25 mV and leaves 137.75 mV, so the average field is 0.689 MV/cm. The ratio $1/0.689$ is 1.45, the supercell constant. The correct formula returns $2.0\times(1-1/1.4519)=0.6225$ nm, while the claim returns $2.0\times0.4519=0.904$ nm.

The third column agrees with the isolated sheet to a relative difference of at most $2.3\times10^{-6}$. The fourth is too large by 71%, 45% and 26%. For this sheet the claim would need a cell of 62.9 nm to come within 1%.

Extrapolation does not rescue it cheaply. A straight line in $1/L$ through the claimed values at 2 and 3 nm reaches

$$0.7855-2\,(0.9038-0.7855)=0.549\ \mathrm{nm}$$

at $1/L=0$, which is 12% too low, because the higher terms of the series still matter. The reciprocal of the claimed value, by contrast, is linear in $1/L$:

$$\frac{1}{L(\varepsilon-1)}=\frac1\ell-\frac1L .$$

This is the correct relation rearranged, and it needs one cell, not a series of them.

Large cells also demand more digits of $\varepsilon$. Differentiating $\ell=L(1-1/\varepsilon)$ at fixed $L$ gives $\delta\ell=L\,\delta\varepsilon/\varepsilon^2$. An error of 0.001 in $\varepsilon$ shifts $\ell$ by about 0.002 nm at $L=3$ nm. At 62.9 nm it shifts $\ell$ by about 0.06 nm, a tenth of its value. This concerns errors of fixed absolute size, such as rounding. An error in the response of the sheet itself, from the basis or the functional, shifts $\ell$ by about the same amount in every cell and appears in the constant as $\delta\varepsilon=\varepsilon^2\delta\ell/L$. With the correct formula, the vacuum need be no thicker than the separation of the sheets demands.

## Why the in-plane formula is different

For a field along the plane, the roles of $E$ and $D$ are exchanged. A static electric field has no curl, so its plane-averaged tangential component cannot change with $z$. Sheet and vacuum share the same $E$. Define the in-plane polarizability by $p_\parallel=\alpha_\parallel E$. The average polarization is $p_\parallel/L$, and

$$\varepsilon_\parallel=1+\frac{4\pi p_\parallel}{LE}=1+\frac{4\pi\alpha_\parallel}{L},
\qquad 4\pi\alpha_\parallel=L(\varepsilon_\parallel-1).$$

Here the sheets act like capacitors in parallel. The claim is thus a correct in-plane formula carried over to a direction in which its premise, a common $E$, fails.

Both directions can be compared on a sheet with structure in the plane. Take a hexagonal lattice of polarizable points, with the lattice constant as unit of length, site polarizability 0.03 and cell height 3. One layer alone, summed directly, has $4\pi\alpha=0.32705$ for the normal direction and 0.52165 for the in-plane direction. The three-dimensional stack has $\varepsilon=1.12236$ and $\varepsilon_\parallel=1.17388$. From these, $L(1-1/\varepsilon)=0.32705$ and $L(\varepsilon_\parallel-1)=0.52165$, in agreement with the single layer. The claim applied to the normal direction gives 0.36707, which is 12% too high.

## A constant value that is still wrong

One might test the claim by changing $L$ and accept it if $L(\varepsilon-1)$ stays put. There is a case in which this test is passed and the answer is badly wrong.

Suppose the dielectric constant is computed without local fields. The electrons are then treated as independent particles in a uniform total field $E$, and the non-uniform field of their own induced charge is ignored. Let $\alpha_0$ be the dipole per area of the sheet divided by this field. The polarization is $\alpha_0E/L$, and the resulting constant is

$$\varepsilon_{\rm head}=1+\frac{4\pi\alpha_0}{L},\qquad L(\varepsilon_{\rm head}-1)=4\pi\alpha_0 .$$

This is independent of $L$, but it is the bare polarizability, not the response to an external field. For the model sheet it is 11.82 nm in all three cells, and the isolated sheet without electrostatic feedback gives the same value. The true $\ell$ is 0.6225 nm, smaller by a factor of 19. The difference is the depolarizing field inside the sheet. Independence of the cell height is therefore necessary for a sheet property, but it does not show that the right property has been found. The boxed relation requires the constant with local fields included.

## What a slab constant adds

Device models often ask for a dielectric constant of the layer itself. This requires a thickness $d$. In a uniform slab the field is $D/\varepsilon_s$, so $4\pi P=D-D/\varepsilon_s$. Multiplying by $d$ and dividing by $D$ gives

$$\ell=d\left(1-\frac1{\varepsilon_s}\right),\qquad
\varepsilon_s=\frac{1}{1-\ell/d}.$$

A slab with $d=0.6$ nm and $\varepsilon_s=6$ has $\ell=0.50$ nm.

The inverse step is delicate. Differentiating $1/\varepsilon_s=1-\ell/d$ at fixed $\ell$ gives $-\delta\varepsilon_s/\varepsilon_s^2=\ell\,\delta d/d^2$. With $\ell/d=1-1/\varepsilon_s$ this becomes

$$\frac{\delta\varepsilon_s}{\varepsilon_s}=-(\varepsilon_s-1)\frac{\delta d}{d}.$$

A small relative uncertainty in thickness is multiplied by $\varepsilon_s-1$. For larger changes the formula for $\varepsilon_s$ itself must be used. The model sheet, read as a slab of 0.70 nm, has $\varepsilon_s=9.0$; read as 0.65 nm, it has 23.6.

At 0.60 nm there is no positive solution, because a slab with positive $\varepsilon_s$ has $\ell<d$. In a 2 nm cell, a slab of this thickness cannot raise the cell constant above 1.4286, however large $\varepsilon_s$ is, whereas the sheet gives 1.4519. The sheet does have about 2% of its electrons outside this slab (the 2.3% in the output is a coarse sum that counts whole grid cells at the slab's edge). That this spill is the reason for the excess is plausible, but it has not been isolated here. The length $\ell$ involves no choice of thickness and is the safer quantity to pass on.

## Where the relation fails, and by how much

**Overlap.** As $L$ decreases towards $\ell$, the formula $\varepsilon=1/(1-\ell/L)$ diverges, but the assumption of separate sheets fails as the copies begin to touch. In a cell of 0.8 nm the model gives $\varepsilon=4.63$, and $L(1-1/\varepsilon)$ differs from the isolated value by 0.77%. This model has no structure along the plane, so lateral image fields cannot be responsible; the departure measures the overlap of neighbouring sheets. In the same cell the claim gives $0.8\times3.63=2.9$ nm, more than four times the true value.

**Strong fields.** Raising the vacuum field from 1 to 10 MV/cm changes $\ell$ by 0.007%. Electrons could also tunnel out of the sheet. With ionization energy $I$ and vacuum field $F$, the semiclassical exponent for a triangular barrier is

$$2\int_0^{I/F}\sqrt{2(I-Fz)}\,dz=\frac{4\sqrt2}{3}\frac{I^{3/2}}{F}.$$

For $I=5.83$ eV and 10 MV/cm it is 96, so the escape factor is about $e^{-96}$. These figures hold up to 10 MV/cm only. Under a gate oxide the field that reaches the sheet is $D=\varepsilon_{\rm ox}E_{\rm ox}$, about 40 MV/cm for SiO₂ near breakdown and possibly more for oxides of high permittivity. The change of $\ell$ grows about as the square of the field and the exponent falls as its inverse: at 40 MV/cm they are about 0.1% and 24, at 100 MV/cm about 0.7% and 9.6.

**Missing response.** These effects change the value of $\alpha$, not its relation to $\varepsilon$. Including the change of the local exchange potential raises $\ell$ by 3.9%; correlation is still left out. The ions can move as well. If a displacement $u$ carries the dipole $Zu$ per cell of area $A$, the balance $\mu\omega^2u=ZD$ adds $4\pi Z^2/(A\mu\omega^2)$ to $\ell$, where $Z$ and $\omega$ are taken at fixed $D$. For an assumed charge of 0.1 $e$, a mode energy of 0.06 eV, a reduced mass of 38.5 atomic mass units and the hexagonal cell above, this is 0.0006 nm, or 0.1%.

**A real channel.** The electron density and width of the model were chosen in the rough regime of monolayer MoS₂, whose layers are about 0.6 nm thick. The model is not a calculation of that material. Its bare response of 11.8 nm is about four times the value $d(\varepsilon_s-1)=3.0$ nm of the slab with $d=0.6$ nm and $\varepsilon_s=6$. Its $\ell$ exceeds by about a quarter the 0.50 nm of that slab, a rougher but more moderate picture of such a layer. The value 0.62 nm should therefore not be used as a material parameter.

Real devices also break the assumption of vacuum on both sides. A channel in contact with an oxide overlaps with it to some extent. The 0.77% found above, for two like sheets 0.8 nm apart, indicates the scale in this model and is not an estimate for an oxide interface. A gated channel moreover carries free charge. With an areal density $\sigma$, the displacement differs by $4\pi\sigma$ between the two sides, and there is no longer a single $D$ to multiply by $\ell$. The polarizability of the neutral sheet remains well defined, but the potential across the charged channel then needs the charge profile as well.

The numerical output below lists the values used here.

## Computed results

```
MODEL SHEET (rough regime of monolayer MoS2)
well half-width 0.25 nm, depth 18.0 eV
filled subbands 3, each 70 electrons/nm2
ionization energy 5.83 eV
ISOLATED SHEET, normal vacuum field 1 MV/cm
4 pi alpha = 0.6225 nm = 11.763 bohr
alpha = 0.04954 nm
bare 4 pi alpha (no Hartree response) = 11.8202 nm
potential step across sheet = 62.25 mV
SUPERCELL: L, eps, L(1-1/eps), L(eps-1), L(eps_head-1); lengths in nm
1.5  1.7094  0.6225  1.0641  11.8201
2.0  1.4519  0.6225  0.9038  11.8201
3.0  1.2618  0.6225  0.7855  11.8201
largest relative mismatch of L(1-1/eps) = 2.3e-06
L for 1% error of the mistaken form = 62.9 nm
POINT-DIPOLE SHEET (lengths in lattice constants)
site polarizability 0.03, cell height 3.0
normal: eps 1.12236, L(1-1/eps) 0.32705, one layer 0.32705
normal, mistaken L(eps-1) = 0.36707
in plane: eps 1.17388, L(eps-1) 0.52165, one layer 0.52165
UNIFORM SLAB
d 0.6 nm, eps_slab 6.0, L 2.0 nm: eps 1.3333
4 pi alpha of this slab = 0.5000 nm
model sheet read as slab, d 0.60 nm: no positive eps_slab
  largest slab value of cell eps 1.4286, sheet 1.4519
model sheet read as slab, d 0.65 nm: eps_slab 23.63
model sheet read as slab, d 0.70 nm: eps_slab 9.03
electrons outside |z| = 0.30 nm: 2.3 %
NEGLECTED EFFECTS (changes of 4 pi alpha)
nonlinearity at 10 MV/cm: 0.007 %
local exchange response: 3.86 %
lattice inputs: charge 0.1 e, mode 0.06 eV, mass 38.5 u
lattice constant 0.32 nm
lattice part: 0.00062 nm = 0.10 %
layer overlap, L 0.8 nm: eps 4.6315, change 0.77 %
lateral image factor exp(-G gap), gap 0.9 nm: 1.4e-09
field-emission exponent at 10 MV/cm: 96
```
